# Choosing the on-site term for a screened donor on a cubic lattice: test program

```python
# Donor on a simple-cubic tight-binding lattice, energies in effective Rydbergs.
# Result under test, with h = lattice spacing / effective Bohr radius:
#   fixed u: E = -1 + h^2 [2 (C - u)/pi - 1/4] + O(h^3)
#   fixed w: E = -1 - (2 h/pi) w/(1 - G w) + higher order, only for w < 1/G
# u = site depth / (Coulomb energy at one spacing), w = site depth / (2 hopping),
# C = minus the regularised lattice sum of 1/n, G = band Green function at a site.
# ratio = 1/h; hopping = ratio^2; Coulomb term = -2 ratio/n at n spacings.
from functools import lru_cache
from itertools import product
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, dblquad
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar
from scipy.sparse import coo_matrix
from scipy.spatial.distance import cdist
from scipy.special import erfc, i0e


@lru_cache(maxsize=None)
def cluster(n_max):
    """Cubic-symmetric orbit states of all sites within n_max spacings."""
    axis = np.arange(n_max + 1)
    x, y, z = np.meshgrid(axis, axis, axis, indexing="ij")
    keep = (x >= y) & (y >= z) & (x*x + y*y + z*z <= n_max**2)
    sites = np.stack([x[keep], y[keep], z[keep]], axis=1)
    count = len(sites)
    lookup = -np.ones((n_max + 2,)*3, dtype=int)
    lookup[sites[:, 0], sites[:, 1], sites[:, 2]] = np.arange(count)
    equal_pairs = ((sites[:, 0] == sites[:, 1]).astype(int)
                   + (sites[:, 1] == sites[:, 2]).astype(int))
    orbit = np.array([6, 3, 1])[equal_pairs] * 2**np.count_nonzero(sites, axis=1)
    rows, cols, values = [], [], []
    for direction in range(3):
        for sign in (-1, 1):
            near = sites.copy()
            near[:, direction] += sign
            near = np.sort(np.abs(near), axis=1)[:, ::-1]
            target = lookup[near[:, 0], near[:, 1], near[:, 2]]
            row = np.nonzero(target >= 0)[0]
            col = target[row]
            rows.append(row)
            cols.append(col)
            values.append(-np.sqrt(orbit[row] / orbit[col]))
    hop = coo_matrix((np.concatenate(values),
                      (np.concatenate(rows), np.concatenate(cols))),
                     shape=(count, count)).tocsr()
    distance = np.sqrt(np.sum(sites**2, axis=1))
    return hop, distance, orbit


def donor_energy(ratio, depth, coulomb=1.0, radius=10.0):
    """Lowest energy by three-term Lanczos; depth is the site term in Ry*."""
    hop, distance, orbit = cluster(int(np.ceil(radius*ratio - 1e-9)))
    hopping = ratio**2
    diagonal = np.full(len(distance), 6.0*hopping)
    diagonal[1:] -= 2.0*ratio*coulomb / distance[1:]
    diagonal[0] -= depth
    vector = np.sqrt(orbit) * np.exp(-distance/ratio)
    vector /= np.linalg.norm(vector)
    previous = np.zeros_like(vector)
    beta, alphas, betas = 0.0, [], []
    for step in range(1, 3001):
        new = hopping*(hop @ vector) + diagonal*vector - beta*previous
        alpha = new @ vector
        new -= alpha*vector
        alphas.append(alpha)
        beta = np.linalg.norm(new)
        if step % 10 == 0:
            value, weights = eigh_tridiagonal(np.array(alphas), np.array(betas),
                                              select="i", select_range=(0, 0))
            if beta*abs(weights[-1, 0]) < 1e-6:
                return value[0]
        betas.append(beta)
        previous, vector = vector, new/beta
    raise RuntimeError("Lanczos did not converge")


# Symmetry reduction and Lanczos against a dense matrix on the full lattice
points = np.array([p for p in product(range(-8, 9), repeat=3)
                   if sum(c*c for c in p) <= 64], dtype=float)
length = np.linalg.norm(points, axis=1)
centre = int(np.argmin(length))
small_ratio, small_depth = 2.0, 7.0
full = -small_ratio**2 * (np.abs(cdist(points, points) - 1.0) < 1e-8)
site_term = -2.0*small_ratio / np.where(length > 0, length, 1.0)
site_term[centre] = -small_depth
full[np.diag_indices(len(points))] = 6.0*small_ratio**2 + site_term
full_value, full_vector = eigh(full, subset_by_index=[0, 0])
small_energy = donor_energy(small_ratio, small_depth, radius=4.0)
assert abs(full_value[0] - small_energy) < 1e-8
small_slope = -(donor_energy(small_ratio, small_depth + 0.01, radius=4.0)
                - donor_energy(small_ratio, small_depth - 0.01, radius=4.0))/0.02
small_weight = full_vector[centre, 0]**2
assert abs(small_slope - small_weight) < 1e-5

# Lattice-sum constant: Ewald form against a Gaussian-regularised direct sum
line = np.arange(-50, 51)
square = (line[:, None, None]**2 + line[None, :, None]**2
          + line[None, None, :]**2).ravel()
square = square[square > 0].astype(float)
inner = square[square <= 36]
C = 3.0 - np.sum(erfc(np.sqrt(np.pi*inner))/np.sqrt(inner)
                 + np.exp(-np.pi*inner)/(np.pi*inner))


def gaussian_sum(s):
    return np.sum(np.exp(-s*square)/np.sqrt(square)) - 2.0*np.pi/s


C_direct = -(2.0*gaussian_sum(0.01) - gaussian_sum(0.02))
assert abs(C - C_direct) < 1e-4
u_tuned = C - np.pi/8.0

# Quartic kinetic moments: momentum space against real-space derivatives
k_fourth = quad(lambda k: 32.0/np.pi * k**6/(1.0 + k*k)**4, 0, np.inf)[0]
cubic_fourth = 3.0*dblquad(
    lambda c, r: 2.0*(c*c*r - (1.0 - c*c))**2*np.exp(-2.0*r),
    0, 40, -1, 1)[0]
assert abs(k_fourth - 5.0) < 1e-7
assert abs(cubic_fourth - 0.6*k_fourth) < 1e-6

# Convergence at fixed u, extrapolated to zero spacing
ratios = [1, 2, 4, 5, 8, 10]
u_values = [0.0, u_tuned, 4.0]
energies = np.array([[donor_energy(r, 2.0*u*r) for u in u_values]
                     for r in ratios])
fit_ratios = np.array(ratios[2:], dtype=float)
fitted = [np.polyfit(1.0/fit_ratios,
                     (energies[2:, i] + 1.0)*fit_ratios**2, 3)[-1]
          for i in range(3)]
predicted = [2.0*(C - u)/np.pi - cubic_fourth/12.0 for u in u_values]
assert np.allclose(fitted, predicted, atol=0.05)
assert np.all(np.abs(energies[-1] + 1.0) < 0.02)
assert abs(energies[-1, 1] + 1.0) < 0.2*abs(energies[-1, 0] + 1.0)
ball_error = energies[3, 1] - donor_energy(5, 10.0*u_tuned, radius=12.0)
assert 0.0 < ball_error < 1e-5

# Fixed site depth in units of the hopping
G = quad(lambda x: i0e(x)**3, 0, 50)[0] + quad(lambda x: i0e(x)**3, 50, np.inf)[0]
w_weak, w_strong = 0.5, 2.5
weak = np.array([donor_energy(r, 2.0*w_weak*r*r) for r in fit_ratios])
weak_fit = np.polyfit(1.0/fit_ratios, (weak + 1.0)*fit_ratios, 3)[-1]
weak_formula = -2.0/np.pi*w_weak/(1.0 - G*w_weak)
assert abs(weak_fit/weak_formula - 1.0) < 0.05
kappa = brentq(lambda q: w_strong*quad(
    lambda x: np.exp(-q*x)*i0e(x)**3, 0, np.inf, limit=200)[0] - 1.0, 0.02, 3.0)
site_only = donor_energy(3, 2.0*w_strong*9, coulomb=0.0)/9.0
assert abs(site_only + 2.0*kappa) < 1e-5
deep = donor_energy(10, 2.0*w_strong*100)
assert w_strong > 1.0/G and deep/100.0 < -2.0*kappa and deep < -10.0

# CdTe-like example; material inputs are rough typical values
mass, eps, spacing_nm = 0.09, 10.0, 0.65
gap_eV, eps_fast, phonon_eV = 1.5, 7.2, 0.021
target_meV, core_nm, donors_cm3 = 14.0, 0.1, 1e15
bohr_nm = const.physical_constants["Bohr radius"][0]*1e9*eps/mass
ryd_meV = const.physical_constants[
    "Rydberg constant times hc in eV"][0]*1e3*mass/eps**2
ratio = bohr_nm/spacing_nm
hopping_eV = const.hbar**2/(2*mass*const.m_e*(spacing_nm*1e-9)**2)/const.e
assert abs(hopping_eV*1e3/(ryd_meV*ratio**2) - 1.0) < 1e-7
bare_meV = -ryd_meV*donor_energy(ratio, 0.0)
tuned_meV = -ryd_meV*donor_energy(ratio, 2.0*u_tuned*ratio)
depth = brentq(lambda d: -ryd_meV*donor_energy(ratio, d) - target_meV,
               2.0*u_tuned*ratio, 3.2*ratio**2, xtol=1e-3)
adjusted_meV = -ryd_meV*donor_energy(ratio, depth)
assert abs(adjusted_meV - target_meV) < 1e-3
delta = 0.01*depth
site_weight = -(donor_energy(ratio, depth + delta)
                - donor_energy(ratio, depth - delta))/(2.0*delta)
envelope_weight = 1.0/(np.pi*ratio**3)

# Sizes of neglected effects
nonparabolic_meV = k_fourth*ryd_meV**2/(gap_eV*1e3)
free_ryd_eV = const.physical_constants["Rydberg constant times hc in eV"][0]
alpha_polaron = (1/eps_fast - 1/eps)*np.sqrt(free_ryd_eV*mass/phonon_eV)


def polaron_shift(k):
    """Second-order phonon energy divided by coupling and phonon energy."""
    return -quad(lambda q: 2*np.arctanh(2*k*q/(1 + q*q))/(2*k*q),
                 0, np.inf)[0]/np.pi


mass_coefficient = -(polaron_shift(0.2) - polaron_shift(0.1))/(0.2**2 - 0.1**2)
assert abs(mass_coefficient*6.0 - 1.0) < 0.04
polaron_meV = ryd_meV*alpha_polaron/6.0
core_q = bohr_nm/core_nm
core_shift = quad(lambda r: 8*(eps - 1)*r*np.exp(-(core_q + 2)*r), 0, 1)[0]
assert abs(core_shift*(core_q + 2)**2/(8*(eps - 1)) - 1.0) < 1e-6
core_meV = ryd_meV*core_shift


def band_density(temperature):
    return 2*(mass*const.m_e*const.k*temperature
              / (2*np.pi*const.hbar**2))**1.5*1e-6


def neutral_fraction(temperature):
    """Uncompensated donors, nondegenerate band, ground level only (spin degeneracy two).

    Excited levels are left out; at room temperature they can change the
    small neutral fraction severalfold or more, and the size and direction of
    the change depend on how the sum over those levels is cut off.
    """
    thermal_meV = const.k*temperature/const.e*1e3
    s = band_density(temperature)/2*np.exp(-ryd_meV/thermal_meV)
    free = 2*donors_cm3/(1 + np.sqrt(1 + 4*donors_cm3/s))
    return 1 - free/donors_cm3


def charge_balance(eta, temperature):
    thermal_meV = const.k*temperature/const.e*1e3
    integral = quad(lambda x: np.sqrt(x)/(np.exp(x - eta) + 1), 0, 60)[0]
    free = band_density(temperature)*2/np.sqrt(np.pi)*integral
    neutral = 1/(1 + 0.5*np.exp(-ryd_meV/thermal_meV - eta))
    return free/donors_cm3 + neutral - 1, neutral


for temperature in (20.0, 300.0):
    eta = brentq(lambda e: charge_balance(e, temperature)[0], -20, 0)
    assert abs(charge_balance(eta, temperature)[1]
               / neutral_fraction(temperature) - 1) < 0.02
field_au = 1.0/16.0
barrier = minimize_scalar(lambda z: 1/z + field_au*z, bounds=(0.1, 30),
                          method="bounded").fun
assert abs(barrier - 0.5) < 1e-6
field_MVcm = field_au*2*ryd_meV*1e-3/(bohr_nm*1e-7)*1e-6
overlap_cm3 = (0.25/(bohr_nm*1e-7))**3

print(f"full lattice / reduced energy: {full_value[0]:.8f} / {small_energy:.8f} Ry*")
print(f"site probability, vector / slope: {small_weight:.6f} / {small_slope:.6f}")
print(f"C, Ewald / direct sum: {C:.6f} / {C_direct:.6f}")
print(f"tuned u0: {u_tuned:.6f}")
print(f"<k^4>, <sum k_i^4>: {k_fourth:.5f}, {cubic_fourth:.5f} (1/a*)^4")
print("a*/a   E(u=0)      E(u=u0)     E(u=4)   [Ry*]")
for r, row in zip(ratios, energies):
    print(f"{r:3d}  " + "  ".join(f"{e:10.6f}" for e in row))
for u, found, formula in zip(u_values, fitted, predicted):
    print(f"h^2 coefficient, u={u:.4f}: fit {found:.4f}, formula {formula:.4f} Ry*")
print(f"ball truncation error, radius 10 a*: {ball_error:.2e} Ry*")
print(f"G: {G:.6f}; threshold w=1/G: {1/G:.5f}; U0/t: {2/G:.5f}")
for r, e in zip(fit_ratios, weak):
    print(f"w={w_weak}, a*/a={r:.0f}: E = {e:.6f} Ry*")
print(f"linear coefficient: fit {weak_fit:.4f}, formula {weak_formula:.4f} Ry*")
print(f"w={w_strong}, site only: lattice {site_only:.6f}, formula {-2*kappa:.6f} t")
print(f"w={w_strong}, with Coulomb, a*/a=10: {deep:.4f} Ry* = {deep/100:.5f} t")
print(f"example inputs: m*={mass} m_e, eps={eps}, a={spacing_nm} nm")
print(f"a*: {bohr_nm:.4f} nm; a*/a: {ratio:.4f}")
print(f"Ry*: {ryd_meV:.4f} meV; hopping t: {hopping_eV:.4f} eV")
print(f"binding, u=0: {bare_meV:.4f} meV")
print(f"binding, u=u0: {tuned_meV:.4f} meV")
print(f"site depth at u=u0: {2*u_tuned*ratio*ryd_meV*1e-3:.4f} eV")
print(f"chosen / reached binding: {target_meV:.3f} / {adjusted_meV:.3f} meV")
print(f"adjusted site depth: {depth*ryd_meV*1e-3:.4f} eV; w={depth/(2*ratio**2):.4f}")
print(f"site-only bound-state threshold depth: {2*hopping_eV/G:.4f} eV")
print(f"site probability: {site_weight:.4e}; envelope: {envelope_weight:.4e}")
print(f"site probability / envelope: {site_weight/envelope_weight:.3f}")
print(f"gap {gap_eV} eV: leading nonparabolic kinetic term alone, size {nonparabolic_meV:.3f} meV")
print(f"fast eps {eps_fast}, phonon {phonon_eV*1e3:.0f} meV: alpha {alpha_polaron:.3f}")
print(f"polaron mass shift size: {polaron_meV:.3f} meV")
print(f"core screening length {core_nm} nm: first-order shift size {core_meV:.3f} meV")
print(f"donor density for ionisation: {donors_cm3:.1e} cm^-3")
for temperature in (20.0, 300.0):
    print(f"{temperature:.0f} K: kT {const.k*temperature/const.e*1e3:.3f} meV, "
          f"neutral fraction {neutral_fraction(temperature):.4f}")
print(f"classical over-barrier field: {field_MVcm:.5f} MV/cm")
print(f"rough donor-overlap density: {overlap_cm3:.2e} cm^-3")
print("verified")
```

Running it gives:

```
full lattice / reduced energy: -0.90747537 / -0.90747537 Ry*
site probability, vector / slope: 0.026738 / 0.026738
C, Ewald / direct sum: 2.837297 / 2.837302
tuned u0: 2.444598
<k^4>, <sum k_i^4>: 5.00000, 3.00000 (1/a*)^4
a*/a   E(u=0)      E(u=u0)     E(u=4)   [Ry*]
  1   -0.675017   -1.162174   -3.064032
  2   -0.840588   -1.028552   -1.662927
  4   -0.938933   -1.003865   -1.090442
  5   -0.957113   -1.002010   -1.052251
  8   -0.980687   -1.000502   -1.017943
 10   -0.987036   -1.000259   -1.011072
h^2 coefficient, u=0.0000: fit 1.5662, formula 1.5563 Ry*
h^2 coefficient, u=2.4446: fit 0.0006, formula 0.0000 Ry*
h^2 coefficient, u=4.0000: fit -0.9828, formula -0.9902 Ry*
ball truncation error, radius 10 a*: 1.27e-06 Ry*
G: 0.505462; threshold w=1/G: 1.97839; U0/t: 3.95678
w=0.5, a*/a=4: E = -0.987806 Ry*
w=0.5, a*/a=5: E = -1.003406 Ry*
w=0.5, a*/a=8: E = -1.017943 Ry*
w=0.5, a*/a=10: E = -1.019385 Ry*
linear coefficient: fit -0.4407, formula -0.4260 Ry*
w=2.5, site only: lattice -0.400791, formula -0.400791 t
w=2.5, with Coulomb, a*/a=10: -46.3682 Ry* = -0.46368 t
example inputs: m*=0.09 m_e, eps=10.0, a=0.65 nm
a*: 5.8797 nm; a*/a: 9.0458
Ry*: 12.2451 meV; hopping t: 1.0020 eV
binding, u=0: 12.0550 meV
binding, u=u0: 12.2494 meV
site depth at u=u0: 0.5416 eV
chosen / reached binding: 14.000 / 14.000 meV
adjusted site depth: 2.3170 eV; w=1.1562
site-only bound-state threshold depth: 3.9646 eV
site probability: 2.2694e-03; envelope: 4.3005e-04
site probability / envelope: 5.277
gap 1.5 eV: leading nonparabolic kinetic term alone, size 0.500 meV
fast eps 7.2, phonon 21 meV: alpha 0.297
polaron mass shift size: 0.606 meV
core screening length 0.1 nm: first-order shift size 0.239 meV
donor density for ionisation: 1.0e+15 cm^-3
20 K: kT 1.723 meV, neutral fraction 0.9332
300 K: kT 25.852 meV, neutral fraction 0.0047
classical over-barrier field: 0.00260 MV/cm
rough donor-overlap density: 7.69e+16 cm^-3
verified
```
